**Access resistance at fixed total trapped charge**

The program tests that \(R=\frac{1}{q\mu W}\int dx/n\), with free density \(n=n_0-n_t\), trapped density \(n_t\), mobility \(\mu\), width \(W\) and elementary charge \(q\), is smallest for uniform \(n_t\) when the total trapped charge is fixed. It asserts that constrained minimization from random starts returns the uniform profile, and that moving charge to a fuller cell raises the resistance by the derived amount. Direct quadrature is compared with the closed forms for block and exponential profiles. A two-dimensional conduction solver, checked against a checkerboard of known resistance, confirms the bounds and shows that stripes parallel to the current cost nothing extra. A finite-difference Poisson solution confirms the factor for non-local depletion. In the output, the resistance is 1.040 ohm mm for uniform trapping and 1.664 ohm mm when the same charge sits on a quarter of the length. In a periodic estimate for surface charge 20 nm above a grounded channel, under a thick passivation, non-local depletion reduces that 60% excess to about 39%. The output also shows two cases outside the conditions. With a mobility that rises with density, a stripe parallel to the current beats the uniform profile. An over-filled stripe appears to do so as well, but only because clipping the free density at zero discards half the trapped charge. With charge balance the sides of the stripe deplete too, and the gain vanishes.

## Numerical check

```python
"""
Result under test: at fixed total trapped charge, fixed mobility and local
one-for-one depletion (n = n0 - n_t > 0), the access resistance
    R = (1/(q mu W)) * integral dx / n(x)
is smallest for uniform n_t.  In a two-dimensional sheet the same minimum is
shared by every profile that does not vary along the current.

Symbols: n0 untrapped sheet density, n_t trapped density, n free density,
mu mobility, L length, W width, q elementary charge, x position / L.
Relative densities are in units of n0; relative resistances are in units of
the untrapped resistance R0 = L/(q mu n0 W).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(7)
q = sc.e

# Rough typical values for an AlGaN/GaN transistor
n0 = 1.0e13              # cm^-2
trapped_mean = 2.0e12    # cm^-2
mu = 1500.0              # cm^2/(V s)
length_um = 2.0
block_fraction = 0.25
barrier_nm = 20.0
eps_barrier, eps_top = 9.0, 7.0
v_sat = 1.5e7            # cm/s
mass = 0.2               # electron masses
temperature = 300.0      # K
theta = trapped_mean / n0
free_mean = 1.0 - theta
R0 = length_um * 1e-4 / (q * mu * n0) * 10.0     # ohm mm


def integrate(function, breaks=(0.0, 1.0)):
    return sum(quad(function, a, b, epsabs=1e-12, epsrel=1e-11)[0]
               for a, b in zip(breaks[:-1], breaks[1:]))


# ---------- one dimension: profiles, exact excess, closed forms ----------
def block_profile(fraction):
    return lambda x: 1.0 - (theta / fraction if x < fraction else 0.0)


decay = 0.25             # decay length / L
amplitude = theta / (decay * (1.0 - np.exp(-1.0 / decay)))


def exponential_profile(x):
    return 1.0 - amplitude * np.exp(-x / decay)


r_uniform = integrate(lambda x: 1.0 / free_mean)
block_table = []
for fraction in (1.0, 0.5, 0.3, 0.25, 0.22):
    n = block_profile(fraction)
    breaks = (0.0, fraction, 1.0) if fraction < 1 else (0.0, 1.0)
    r = integrate(lambda x: 1.0 / n(x), breaks)
    assert abs(integrate(n, breaks) - free_mean) < 1e-9
    assert abs(r - (1 + fraction * theta / (fraction - theta))) < 1e-8
    excess = integrate(lambda x: (n(x) - free_mean)**2
                       / (n(x) * free_mean**2), breaks)
    assert abs(r - r_uniform - excess) < 1e-8
    block_table.append((fraction, r))
assert all(a[1] < b[1] for a, b in zip(block_table[:-1], block_table[1:]))
r_block = dict(block_table)[block_fraction]

r_exp = integrate(lambda x: 1.0 / exponential_profile(x))
r_exp_closed = decay * np.log((np.exp(1 / decay) - amplitude)
                              / (1 - amplitude))
excess_exp = integrate(lambda x: (exponential_profile(x) - free_mean)**2
                       / (exponential_profile(x) * free_mean**2))
assert abs(integrate(exponential_profile) - free_mean) < 1e-9
assert abs(r_exp - r_exp_closed) < 1e-8
assert abs(r_exp - r_uniform - excess_exp) < 1e-8

# Small ripple: relative excess tends to variance / mean^2
ripple = 0.05 * free_mean
r_ripple = integrate(lambda x: 1 / (free_mean
                                    + ripple * np.cos(2 * np.pi * x)))
ripple_excess = r_ripple / r_uniform - 1
ripple_law = 0.5 * ripple**2 / free_mean**2
assert abs(ripple_excess / ripple_law - 1) < 0.01   # next order: 0.2 percent

# Numerical search for the minimum, with no convexity argument used
largest_deviation = 0.0
for trial in range(5):
    start = rng.random(10)**3
    start = np.minimum(start * theta / start.mean(), 0.9)
    found = minimize(lambda u: np.mean(1 / (1 - u)), start,
                     jac=lambda u: 1 / (len(u) * (1 - u)**2),
                     method="SLSQP", bounds=[(0.0, 0.95)] * 10,
                     constraints={"type": "eq",
                                  "fun": lambda u: u.mean() - theta,
                                  "jac": lambda u: np.full(len(u),
                                                           1 / len(u))},
                     options={"ftol": 1e-14, "maxiter": 500})
    largest_deviation = max(largest_deviation,
                            np.max(np.abs(found.x - theta)))
assert largest_deviation < 1e-4

# Moving trapped charge towards the fuller cell
for trial in range(500):
    cells = rng.uniform(0.1, 1.0, 8)
    i, j = rng.choice(8, 2, replace=False)
    if cells[i] < cells[j]:
        i, j = j, i
    a, b = cells[i], cells[j]
    d = rng.uniform(0.05, 0.9) * b
    moved = cells.copy()
    moved[i] += d
    moved[j] -= d
    change = np.sum(1 / moved) - np.sum(1 / cells)
    formula = (a + b) * d * (a - b + d) / (a * b * (a + d) * (b - d))
    assert change > 0 and abs(change / formula - 1) < 1e-7


# ---------- two dimensions: finite-volume conduction solver ----------
def sheet_resistance(n):
    """Relative resistance of a square sheet; axis 0 is along the current."""
    size = n.shape[0]
    index = np.arange(size * size).reshape(size, size)
    rows, cols, values = [], [], []
    for first, second, na, nb in (
            (index[:-1], index[1:], n[:-1], n[1:]),
            (index[:, :-1], index[:, 1:], n[:, :-1], n[:, 1:])):
        g = (2 * na * nb / (na + nb)).ravel()
        f, s = first.ravel(), second.ravel()
        rows += [f, s, f, s]
        cols += [f, s, s, f]
        values += [g, g, -g, -g]
    for edge in (0, -1):                      # contacts half a cell away
        rows.append(index[edge])
        cols.append(index[edge])
        values.append(2 * n[edge])
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size**2, size**2)).tocsc()
    source = np.zeros(size**2)
    source[index[0]] = 2 * n[0]
    phi = spsolve(matrix, source).reshape(size, size)
    return 1.0 / np.sum(2 * n[0] * (1 - phi[0]))


low = 1 - theta / block_fraction
checker = np.ones((60, 60))
checker[:30, :30] = low
checker[30:, 30:] = low
r_checker = sheet_resistance(checker)
assert abs(r_checker * np.sqrt(low) - 1) < 0.02     # corner singularity

across = np.ones((60, 60))
across[:15, :] = low
r_across = sheet_resistance(across)
r_stripe = sheet_resistance(across.T.copy())
assert abs(r_across - r_block) < 1e-8
assert abs(r_stripe - r_uniform) < 1e-8


def island(size):
    n = np.ones((size, size))
    n[size // 4:3 * size // 4, size // 4:3 * size // 4] = low
    return n


r_island = sheet_resistance(island(80))
r_island_coarse = sheet_resistance(island(40))
assert abs(r_island / r_island_coarse - 1) < 0.01
assert r_uniform < r_island < r_block

for trial in range(20):
    n = rng.uniform(0.05, 1.0, (20, 20))
    r = sheet_resistance(n)
    lower = np.mean(1 / n.mean(axis=1))
    assert 1 / n.mean() < lower < r < np.mean(1 / n)

# Outside the conditions: over-filled stripe.  Clipping the density at zero
# discards half the trapped charge; only this puts R below the uniform value
trapped = np.zeros((60, 60))
trapped[:, :6] = 2.0
assert abs(trapped.mean() - theta) < 1e-12
r_overfilled = sheet_resistance(np.maximum(1 - trapped, 1e-6))
assert r_overfilled < r_uniform

# Outside the conditions: mobility proportional to n^p
power = 0.3
n_block = np.where(np.arange(60) < 15, low, 1.0)
mobility_ratio = {}
for p in (power, -power):
    mobility_ratio[p] = np.mean(n_block**(-1 - p)) * free_mean**(1 + p)
    assert mobility_ratio[p] > 1
sigma_stripe = (across.T**(1 + power)).copy()
stripe_ratio = sheet_resistance(sigma_stripe) * free_mean**(1 + power)
assert stripe_ratio < 1


# ---------- non-local depletion by surface charge ----------
def transfer(k):
    kd = np.abs(k) * barrier_nm
    return eps_barrier / (eps_barrier * np.cosh(kd)
                          + eps_top * np.sinh(kd))


for k in (0.02, 0.05, 0.1):                          # 1/nm
    h = 0.1
    surface = int(round(barrier_nm / h))
    count = surface + int(round(12 / k / h))
    eps = np.where(np.arange(count + 1) < surface, eps_barrier, eps_top)
    left, right = eps[:count], eps[1:count + 1]      # faces of nodes 1..count
    band = np.zeros((3, count))
    band[1] = (left + right) / h + k**2 * h * (left + right) / 2
    band[0, 1:] = -right[:-1] / h
    band[2, :-1] = -left[1:] / h
    charge = np.zeros(count)
    charge[surface - 1] = 1.0
    potential = solve_banded((1, 1), band, charge)
    induced = eps_barrier * potential[0] / h
    assert abs(induced / transfer(k) - 1) < 1e-3

smooth_excess = {}
for period in (2000.0, 200.0, 50.0):                 # nm
    points = 4000
    local = np.where(np.arange(points) < points * block_fraction,
                     theta / block_fraction, 0.0)
    # cap on k*d avoids overflow; the factor is already below 1e-100 there
    k = 2 * np.pi * np.fft.fftfreq(points, period / points)
    k = np.clip(k, -300 / barrier_nm, 300 / barrier_nm)
    factor = transfer(k)
    assert np.fft.ifft(factor).real.min() > -1e-12
    depleted = np.fft.ifft(np.fft.fft(local) * factor).real
    assert abs(depleted.mean() - theta) < 1e-12
    smooth_excess[period] = np.mean(1 / (1 - depleted)) / r_uniform - 1
local_excess = r_block / r_uniform - 1
assert (0 < smooth_excess[50.0] < smooth_excess[200.0]
        < smooth_excess[2000.0] < local_excess)

# ---------- velocity saturation ----------
current = 1.0                                        # A/cm = 0.1 A/mm


def field(n):                                        # V/cm, n in cm^-2
    return current / (mu * (q * n - current / v_sat))


for n in (low * n0, free_mean * n0, n0):
    root = brentq(lambda e: q * n * mu * e / (1 + mu * e / v_sat) - current,
                  0.0, 1e6)
    assert abs(root / field(n) - 1) < 1e-8
drop_uniform = field(free_mean * n0) * length_um * 1e-4
drop_block = np.mean(field(n_block * n0)) * length_um * 1e-4
assert drop_block > drop_uniform
limit_uniform = q * free_mean * n0 * v_sat / 10      # A/mm
limit_block = q * low * n0 * v_sat / 10

# ---------- sizes of other neglected effects ----------
n_si = low * n0 * 1e4
m_si = mass * sc.m_e
fermi_mev = np.pi * sc.hbar**2 * n_si / m_si / q * 1e3
thermal_mev = sc.k * temperature / q * 1e3
path_block = sc.hbar * np.sqrt(2 * np.pi * n_si) * mu * 1e-4 / q * 1e9
path_free = path_block / np.sqrt(low)
screening_nm = (eps_barrier * sc.epsilon_0 * np.pi * sc.hbar**2
                / (m_si * q**2) * 1e9
                / (1 - np.exp(-fermi_mev / thermal_mev)))


def barrier_field(n_t):                              # V/nm
    return q * n_t * 1e4 / (eps_barrier * sc.epsilon_0) * 1e-9


trap_depth = 1.0                                     # eV


def tunnel_exponent(f):
    end = min(barrier_nm, trap_depth / f)
    return quad(lambda s: 2 * np.sqrt(2 * m_si * q
                * max(trap_depth - f * s, 0.0)) / sc.hbar * 1e-9, 0, end)[0]


f_uniform = barrier_field(trapped_mean)
f_block = barrier_field(trapped_mean / block_fraction)
hot_temperature, hot_power = 425.0, 1.8
hot_factor = (hot_temperature / temperature)**hot_power
heat = current * drop_block / 10                     # W/mm
thermal_resistance = 10.0                            # K mm/W

print(f"untrapped density n0: {n0:.2e} cm^-2")
print(f"mean trapped density: {trapped_mean:.2e} cm^-2")
print(f"mobility: {mu:.0f} cm2/Vs; access length: {length_um:.1f} um")
print(f"untrapped sheet resistance: {1/(q*mu*n0):.1f} ohm/sq")
print(f"R untrapped: {R0:.3f} ohm mm")
print(f"R uniform trapping: {R0*r_uniform:.3f} ohm mm")
print(f"R block on 1/4 of length: {R0*r_block:.3f} ohm mm")
print(f"R exponential profile: {R0*r_exp:.3f} ohm mm")
print(f"exponential decay length: {decay*length_um:.2f} um")
print(f"exponential peak trapped density: {amplitude*n0:.3e} cm^-2")
print(f"block trapped density: {theta/block_fraction*n0:.2e} cm^-2")
print(f"block free density: {low*n0:.2e} cm^-2")
for fraction, r in block_table:
    print(f"block fraction {fraction:.2f}: R/R0 = {r:.4f}")
print(f"block R / uniform R: {r_block/r_uniform:.3f}")
print(f"5% ripple, relative excess: {ripple_excess:.6f}")
print(f"5% ripple, variance law: {ripple_law:.6f}")
print(f"minimizer, largest deviation from uniform: {largest_deviation:.1e}")
print(f"checkerboard R/R0: solver {r_checker:.3f}, "
      f"exact {1/np.sqrt(low):.3f}")
print(f"parallel stripe R/R0: {r_stripe:.4f}")
print(f"square island R/R0: {r_island:.3f} (half grid {r_island_coarse:.3f})")
print(f"over-filled parallel stripe R/R0: {r_overfilled:.4f}")
print(f"mobility ~ n^+0.3, block/uniform: {mobility_ratio[power]:.3f}")
print(f"mobility ~ n^-0.3, block/uniform: {mobility_ratio[-power]:.3f}")
print(f"mobility ~ n^+0.3, stripe/uniform: {stripe_ratio:.3f}")
print(f"barrier: {barrier_nm:.0f} nm, permittivity {eps_barrier:.0f}, "
      f"top {eps_top:.0f}")
print(f"local depletion, block excess: {100*local_excess:.1f} %")
for period, excess in smooth_excess.items():
    print(f"non-local, period {period:.0f} nm, excess: {100*excess:.2f} %")
print(f"test current: {current/10:.2f} A/mm; v_sat: {v_sat:.1e} cm/s")
print(f"saturating V/J, uniform: {drop_uniform/current*10:.3f} ohm mm")
print(f"saturating V/J, block: {drop_block/current*10:.3f} ohm mm")
print(f"channel field in block: {field(low*n0)*1e-6:.5f} MV/cm")
print(f"current limit uniform, block: {limit_uniform:.2f}, "
      f"{limit_block:.2f} A/mm")
print(f"mean free path block, untrapped: {path_block:.0f}, "
      f"{path_free:.0f} nm")
print(f"block Fermi energy (T=0), kT: {fermi_mev:.1f}, "
      f"{thermal_mev:.1f} meV")
print(f"added channel screening depth in block: {screening_nm:.2f} nm")
print(f"barrier field change uniform, block: {10*f_uniform:.2f}, "
      f"{10*f_block:.2f} MV/cm")
print(f"surface potential shift in block: {f_block*barrier_nm:.2f} V")
print(f"tunnel exponent, {trap_depth:.0f} eV trap, uniform: "
      f"{tunnel_exponent(f_uniform):.1f}")
print(f"tunnel exponent, {trap_depth:.0f} eV trap, block: "
      f"{tunnel_exponent(f_block):.1f}")
print(f"at {hot_temperature:.0f} K (mu ~ T^-{hot_power}), low-current R times: "
      f"{hot_factor:.2f}")
print(f"heat in block case: {heat:.4f} W/mm; rise at "
      f"{thermal_resistance:.0f} K mm/W: {heat*thermal_resistance:.2f} K")
print("no test failed")
```

Running it gives:

```
untrapped density n0: 1.00e+13 cm^-2
mean trapped density: 2.00e+12 cm^-2
mobility: 1500 cm2/Vs; access length: 2.0 um
untrapped sheet resistance: 416.1 ohm/sq
R untrapped: 0.832 ohm mm
R uniform trapping: 1.040 ohm mm
R block on 1/4 of length: 1.664 ohm mm
R exponential profile: 1.180 ohm mm
exponential decay length: 0.50 um
exponential peak trapped density: 8.149e+12 cm^-2
block trapped density: 8.00e+12 cm^-2
block free density: 2.00e+12 cm^-2
block fraction 1.00: R/R0 = 1.2500
block fraction 0.50: R/R0 = 1.3333
block fraction 0.30: R/R0 = 1.6000
block fraction 0.25: R/R0 = 2.0000
block fraction 0.22: R/R0 = 3.2000
block R / uniform R: 1.600
5% ripple, relative excess: 0.001252
5% ripple, variance law: 0.001250
minimizer, largest deviation from uniform: 9.1e-08
checkerboard R/R0: solver 2.247, exact 2.236
parallel stripe R/R0: 1.2500
square island R/R0: 1.415 (half grid 1.416)
over-filled parallel stripe R/R0: 1.1111
mobility ~ n^+0.3, block/uniform: 2.077
mobility ~ n^-0.3, block/uniform: 1.301
mobility ~ n^+0.3, stripe/uniform: 0.958
barrier: 20 nm, permittivity 9, top 7
local depletion, block excess: 60.0 %
non-local, period 2000 nm, excess: 38.61 %
non-local, period 200 nm, excess: 5.02 %
non-local, period 50 nm, excess: 0.08 %
test current: 0.10 A/mm; v_sat: 1.5e+07 cm/s
saturating V/J, uniform: 1.097 ohm mm
saturating V/J, block: 1.965 ohm mm
channel field in block: 0.00263 MV/cm
current limit uniform, block: 1.92, 0.48 A/mm
mean free path block, untrapped: 35, 78 nm
block Fermi energy (T=0), kT: 23.9, 25.9 meV
added channel screening depth in block: 0.99 nm
barrier field change uniform, block: 0.40, 1.61 MV/cm
surface potential shift in block: 3.22 V
tunnel exponent, 1 eV trap, uniform: 69.4
tunnel exponent, 1 eV trap, block: 19.0
at 425 K (mu ~ T^-1.8), low-current R times: 1.87
heat in block case: 0.0196 W/mm; rise at 10 K mm/W: 0.20 K
no test failed
```
